# Vaporisation enthalpy from the Antoine equation, and when it is constant: verification in Python

```python
# Result under test: if log10(p/Torr) = A - B/(T + C), the vapour is ideal and
# the liquid volume is negligible, the molar vaporisation enthalpy is
#     H(T) = R B ln(10) [T/(T + C)]^2 ,
# which is constant over an interval of T only if C = 0.
# T: absolute temperature (K); p: saturation pressure; R: gas constant;
# A, B, C: Antoine parameters; b2: second virial coefficient of the vapour;
# v: molar volume of the liquid. Energies are in J/mol inside the program.
import mpmath as mp
import sympy as sp
from scipy import constants

R = mp.mpf(constants.R)
TORR = mp.mpf(constants.torr)
ZERO_C = mp.mpf(constants.zero_Celsius)
LN10 = mp.log(10)
A, B, C = mp.mpf("7.2"), mp.mpf(1500), mp.mpf(-50)
T_LOW, T_REF, T_HIGH = mp.mpf(280), mp.mpf(300), mp.mpf(340)
B2_REF = mp.mpf("-2000e-6")   # m^3/mol at T_REF, rough typical size
V_LIQ = mp.mpf("100e-6")      # m^3/mol, rough typical size
P_TOTAL = 760 * TORR          # total pressure in the bubbler


def ln_p(T, c=C):
    """Logarithm of the Antoine pressure in pascal."""
    return LN10 * (A - B / (T + c)) + mp.log(TORR)


def p_sat(T):
    return mp.exp(ln_p(T))


def enthalpy(T, c=C):
    return R * B * LN10 * (T / (T + c))**2


def delta_cp(T):
    return 2 * R * B * LN10 * C * T / (T + C)**3


def virial(T, b2_ref):
    return b2_ref * (T_REF / T)**2


def g_vapour(T, p, b2_ref):
    """Molar Gibbs energy, up to a function of T shared by both phases."""
    return R * T * mp.log(p) + virial(T, b2_ref) * p


def g_liquid(T, p, b2_ref, v):
    """Incompressible liquid that coexists with the vapour at p_sat(T)."""
    return g_vapour(T, p_sat(T), b2_ref) + v * (p - p_sat(T))


def close(x, y, tol=1e-9):
    return abs(x - y) <= tol * max(abs(x), abs(y))


# Enthalpy difference from the Gibbs functions, differentiated at fixed p
T_boil = mp.findroot(lambda T: ln_p(T) - mp.log(760 * TORR), 400)
for T0 in (T_LOW, T_REF, T_HIGH, T_boil):
    p0 = p_sat(T0)
    for b2_ref, v in ((0, 0), (0, V_LIQ), (B2_REF, V_LIQ)):
        def gap_over_T(T):
            return (g_vapour(T, p0, b2_ref) - g_liquid(T, p0, b2_ref, v)) / T
        from_gibbs = -T0**2 * mp.diff(gap_over_T, T0)
        factor = 1 + (virial(T0, b2_ref) - v) * p0 / (R * T0)
        assert close(from_gibbs, enthalpy(T0) * factor)

    # Heat-capacity difference for ideal vapour and negligible liquid volume
    def ideal_gap(T):
        return g_vapour(T, p0, 0) - g_liquid(T, p0, 0, 0)
    assert close(-T0 * mp.diff(ideal_gap, T0, 2), delta_cp(T0), 1e-7)

# Caloric data integrated back to a pressure ratio
caloric = enthalpy(T_LOW) / R * (1 / T_LOW - 1 / T_HIGH)
caloric += mp.quad(lambda s: delta_cp(s) / R * (1 / s - 1 / T_HIGH),
                   [T_LOW, T_HIGH])
assert close(caloric, ln_p(T_HIGH) - ln_p(T_LOW))

# Condition for constancy and the expansion for small C/T, symbolically
t, b, r = sp.symbols("t b r", positive=True)
c = sp.symbols("c", real=True)
h_sym = r * t**2 * sp.diff(-b / (t + c), t)
assert sp.solve(sp.numer(sp.factor(sp.diff(h_sym, t))), c) == [0]
expansion = sp.series(h_sym, c, 0, 3).removeO()
assert sp.simplify(expansion - r*b*(1 - 2*c/t + 3*c**2/t**2)) == 0

# Slopes of ln p against 1/T for negative, zero and positive C
for c_test, sign in ((-50, -1), (0, 0), (50, 1)):
    low, high = [-R * mp.diff(lambda x: ln_p(1 / x, c_test), 1 / T)
                 for T in (T_LOW, T_HIGH)]
    if sign == 0:
        assert close(low, high) and close(low, R * B * LN10)
    else:
        assert sign * (high - low) > 0.01 * low

# Relative slope, and the interval over which the enthalpy falls by 1 percent
rel_slope = 2 * C / (T_REF * (T_REF + C))
assert close(mp.diff(lambda T: mp.log(enthalpy(T)), T_REF), rel_slope)
T_one = mp.findroot(lambda T: enthalpy(T) / enthalpy(T_REF) - 0.99, 308)
width, width_linear = T_one - T_REF, 0.01 / abs(rel_slope)
assert close(width, width_linear, 0.05)  # linear estimate omits curvature

# Two-point enthalpy is the geometric mean of the end values
two_point = R * (ln_p(T_HIGH) - ln_p(T_LOW)) / (1 / T_LOW - 1 / T_HIGH)
assert close(two_point, mp.sqrt(enthalpy(T_LOW) * enthalpy(T_HIGH)))


# Extrapolation from T_REF with the enthalpy frozen
def frozen_log_error(T):
    ln_frozen = ln_p(T_REF) + enthalpy(T_REF) / R * (1 / T_REF - 1 / T)
    return ln_frozen - ln_p(T)


for T in (T_LOW, T_HIGH, T_boil):
    predicted = -B * LN10 * C * (T - T_REF)**2
    predicted /= (T_REF + C)**2 * T * (T + C)
    assert close(frozen_log_error(T), predicted) and predicted > 0

# Celsius form: the denominator constant shifts, the numerator stays absolute
t_cels, c_cels = T_REF - ZERO_C, C + ZERO_C
slope_cels = mp.diff(lambda x: LN10 * (A - B / (x + c_cels)), t_cels)
assert close(R * (t_cels + ZERO_C)**2 * slope_cels, enthalpy(T_REF))
wrong_celsius = R * t_cels**2 * slope_cels
assert not close(wrong_celsius, enthalpy(T_REF), 0.5)

# Equilibrium vapour pressure when carrier gas presses on the liquid, for an
# ideal gas mixture (attraction between vapour and carrier would add to it)
g_pressed = g_liquid(T_REF, P_TOTAL, 0, V_LIQ)
p_pressed = mp.findroot(lambda p: g_vapour(T_REF, p, 0) - g_pressed,
                        p_sat(T_REF))
rise = p_pressed / p_sat(T_REF) - 1
assert close(mp.log(1 + rise),
             V_LIQ * (P_TOTAL - p_sat(T_REF)) / (R * T_REF), 1e-8)

# Sensitivity of the pressure to the bubbler temperature
sensitivity = B * LN10 / (T_REF + C)**2
assert close(mp.diff(ln_p, T_REF), sensitivity)


def show(label, value, digits, unit=""):
    print(f"{label}: {float(value):.{digits}f} {unit}".rstrip())


show("Antoine A (p in Torr)", A, 1)
show("Antoine B", B, 0, "K")
show("Antoine C", C, 0, "K")
show("Antoine constant for Celsius temperature", c_cels, 2, "deg C")
show("gas constant R", R, 4, "J/(mol K)")
show("R B ln10", R * B * LN10 / 1000, 2, "kJ/mol")
show("model boiling point at 760 Torr", T_boil, 1, "K")
for T in (T_LOW, T_REF, T_HIGH, T_boil):
    name = f"at {float(T):.1f} K, "
    density = p_sat(T) / (R * T)
    show(name + "pressure", p_sat(T) / TORR, 2, "Torr")
    show(name + "vaporisation enthalpy", enthalpy(T) / 1000, 2, "kJ/mol")
    show(name + "enthalpy correction from virial term",
         100 * virial(T, B2_REF) * density, 3, "%")
    show(name + "enthalpy correction from liquid volume",
         -100 * V_LIQ * density, 4, "%")
show("enthalpy at 300 K", enthalpy(T_REF) / constants.N_A / constants.e,
     4, "eV per molecule")
show("factor [T/(T+C)]^2 at 300 K", (T_REF / (T_REF + C))**2, 4)
show("first-order factor 1-2C/T at 300 K", 1 - 2 * C / T_REF, 4)
show("second-order factor at 300 K",
     1 - 2 * C / T_REF + 3 * (C / T_REF)**2, 4)
show("heat-capacity difference at 300 K", delta_cp(T_REF), 1, "J/(mol K)")
show("relative enthalpy slope at 300 K", 100 * rel_slope, 4, "%/K")
show("enthalpy change from 280 to 340 K",
     100 * (enthalpy(T_HIGH) / enthalpy(T_LOW) - 1), 2, "%")
show("interval above 300 K for 1% fall", width, 2, "K")
show("linear estimate of that interval", width_linear, 2, "K")
show("two-point enthalpy, 280 and 340 K", two_point / 1000, 2, "kJ/mol")
for T in (T_LOW, T_HIGH, T_boil):
    show(f"frozen-enthalpy pressure error at {float(T):.1f} K",
         100 * (mp.exp(frozen_log_error(T)) - 1), 2, "%")
show("wrong enthalpy if Celsius t is squared", wrong_celsius / 1000, 2,
     "kJ/mol")
show("pressure change per kelvin at 300 K", 100 * sensitivity, 2, "%/K")
show("assumed virial coefficient at 300 K", B2_REF * 1e6, 0, "cm3/mol")
show("assumed liquid molar volume", V_LIQ * 1e6, 0, "cm3/mol")
show("total pressure in bubbler", P_TOTAL / TORR, 0, "Torr")
show("ideal-gas vapour-pressure rise from total pressure", 100 * rise, 3, "%")
print("all good")
```

It prints:

```
Antoine A (p in Torr): 7.2
Antoine B: 1500 K
Antoine C: -50 K
Antoine constant for Celsius temperature: 223.15 deg C
gas constant R: 8.3145 J/(mol K)
R B ln10: 28.72 kJ/mol
model boiling point at 760 Torr: 397.3 K
at 280.0 K, pressure: 4.77 Torr
at 280.0 K, vaporisation enthalpy: 42.56 kJ/mol
at 280.0 K, enthalpy correction from virial term: -0.063 %
at 280.0 K, enthalpy correction from liquid volume: -0.0027 %
at 300.0 K, pressure: 15.85 Torr
at 300.0 K, vaporisation enthalpy: 41.35 kJ/mol
at 300.0 K, enthalpy correction from virial term: -0.169 %
at 300.0 K, enthalpy correction from liquid volume: -0.0085 %
at 340.0 K, pressure: 106.56 Torr
at 340.0 K, vaporisation enthalpy: 39.47 kJ/mol
at 340.0 K, enthalpy correction from virial term: -0.783 %
at 340.0 K, enthalpy correction from liquid volume: -0.0503 %
at 397.3 K, pressure: 760.00 Torr
at 397.3 K, vaporisation enthalpy: 37.58 kJ/mol
at 397.3 K, enthalpy correction from virial term: -3.498 %
at 397.3 K, enthalpy correction from liquid volume: -0.3067 %
enthalpy at 300 K: 0.4286 eV per molecule
factor [T/(T+C)]^2 at 300 K: 1.4400
first-order factor 1-2C/T at 300 K: 1.3333
second-order factor at 300 K: 1.4167
heat-capacity difference at 300 K: -55.1 J/(mol K)
relative enthalpy slope at 300 K: -0.1333 %/K
enthalpy change from 280 to 340 K: -7.25 %
interval above 300 K for 1% fall: 7.75 K
linear estimate of that interval: 7.50 K
two-point enthalpy, 280 and 340 K: 40.99 kJ/mol
frozen-enthalpy pressure error at 280.0 K: 1.73 %
frozen-enthalpy pressure error at 340.0 K: 4.59 %
frozen-enthalpy pressure error at 397.3 K: 20.87 %
wrong enthalpy if Celsius t is squared: 0.33 kJ/mol
pressure change per kelvin at 300 K: 5.53 %/K
assumed virial coefficient at 300 K: -2000 cm3/mol
assumed liquid molar volume: 100 cm3/mol
total pressure in bubbler: 760 Torr
ideal-gas vapour-pressure rise from total pressure: 0.399 %
all good
```
